# Exponential Screening of Shear Stress by a Wall of Edge Dislocations: a program that tests the result

```python
"""Shear stress of an infinite wall of edge dislocations.

Result under test: lines along z at (0, n*D), Burgers vector b along x,
isotropic plane strain, A = G*b/(2*pi*(1-nu)), X = 2*pi*x/D, Y = 2*pi*y/D:
  sigma_xy = 2*A*x*(pi/D)**2*(cosh X cos Y - 1)/(cosh X - cos Y)**2
  far away: 4*A*x*(pi/D)**2*exp(-X)*cos Y   (x > 0)
G: shear modulus, nu: Poisson ratio, D: spacing of the dislocations.
Lengths in nm, stresses in GPa inside the program, MPa in most output.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq

# Rough typical constants for copper; spacing and wall size are chosen.
G, nu, b, D = 48.0, 0.34, 0.26, 5.0
A = G * b / (2 * np.pi * (1 - nu))


def single(x, y):
    """Shear stress of one edge dislocation at the origin."""
    return A * x * (x**2 - y**2) / (x**2 + y**2)**2


def bare_sum(x, y, half):
    """Plain sum over 2*half+1 dislocations."""
    n = np.arange(-half, half + 1)
    return np.sum(single(x, y - n * D))


def direct(x, y, half=20000):
    """Explicit sum; the terms beyond the cut are replaced by an integral."""
    L = (half + 0.5) * D
    up, down = L - y, L + y
    rest = -A * x / D * (up / (x**2 + up**2) + down / (x**2 + down**2))
    return bare_sum(x, y, half) + rest


def closed(x, y):
    X, Y = 2 * np.pi * x / D, 2 * np.pi * y / D
    top = np.cosh(X) * np.cos(Y) - 1
    return 2 * A * x * (np.pi / D)**2 * top / (np.cosh(X) - np.cos(Y))**2


def leading(x, y):
    return (4 * A * x * (np.pi / D)**2 * np.exp(-2 * np.pi * x / D)
            * np.cos(2 * np.pi * y / D))


def peak(x):
    return A * x * (np.pi / D)**2 / np.sinh(np.pi * x / D)**2


# --- One dislocation: stress from displacements, equilibrium, core force ---
xs, ys = sp.symbols("x y", real=True)
Gs, bs, ns = sp.symbols("G b nu", positive=True)
r2 = xs**2 + ys**2
ux = bs / (2*sp.pi) * (sp.atan2(ys, xs) + xs*ys / (2*(1-ns)*r2))
uy = -bs / (2*sp.pi) * ((1-2*ns) / (4*(1-ns)) * sp.log(r2)
                        + (xs**2 - ys**2) / (4*(1-ns)*r2))
exx, eyy = sp.diff(ux, xs), sp.diff(uy, ys)
lam = 2 * Gs * ns / (1 - 2*ns)
sxx = sp.simplify(lam * (exx + eyy) + 2 * Gs * exx)
syy = sp.simplify(lam * (exx + eyy) + 2 * Gs * eyy)
sxy = sp.simplify(Gs * (sp.diff(ux, ys) + sp.diff(uy, xs)))
target = Gs*bs / (2*sp.pi*(1-ns)) * xs*(xs**2-ys**2) / r2**2
assert sp.simplify(sxy - target) == 0
assert sp.simplify(sp.diff(sxx, xs) + sp.diff(sxy, ys)) == 0
assert sp.simplify(sp.diff(sxy, xs) + sp.diff(syy, ys)) == 0
vals = {Gs: G, bs: b, ns: nu}
fxx, fyy, fxy, fux, fuy = [sp.lambdify((xs, ys), e.subs(vals), "numpy")
                           for e in (sxx, syy, sxy, ux, uy)]
ang = (np.arange(400) + 0.5) * 2 * np.pi / 400
c, s = np.cos(ang), np.sin(ang)
assert abs(np.mean(fxx(c, s) * c + fxy(c, s) * s)) < 1e-12 * G
assert abs(np.mean(fxy(c, s) * c + fyy(c, s) * s)) < 1e-12 * G
assert abs(fux(-1.0, 1e-10) - fux(-1.0, -1e-10) - b) < 1e-8
assert abs(fuy(-1.0, 1e-10) - fuy(-1.0, -1e-10)) < 1e-8

# --- Infinite wall: explicit sums against the derived formulas ---
assert abs(bare_sum(D, 0.0, 1000000) / closed(D, 0.0) - 1) < 1e-4
for xr in (0.1, 0.5, 1.0, 2.0):
    for yr in (0.0, 0.13, 0.25, 0.4, 0.5):
        x, y = xr * D, yr * D
        d = direct(x, y)
        assert abs(d - closed(x, y)) < 1e-6 * peak(x)
        assert abs(d) <= peak(x) * (1 + 1e-6)
        q = np.exp(-2 * np.pi * xr)
        bound = 4*A*x*(np.pi/D)**2 * q**2 * (2-q) / (1-q)**2
        assert abs(d - leading(x, y)) <= bound + 1e-7 * peak(x)
x = D
second = -8 * A * x * (np.pi / D)**2 * np.exp(-4 * np.pi * x / D)
assert abs(direct(x, D / 4) / second - 1) < 1e-3
mean_y = np.mean([direct(x, (j + 0.5) * D / 32) for j in range(32)])
assert abs(mean_y) < 1e-8 * peak(x)


def local_rate(x):
    return 2 * np.pi / D / np.tanh(np.pi * x / D) - 1 / x


step = 1e-3 * D
for x in (0.5 * D, D, 2 * D):
    rate = -np.log(direct(x+step, 0.0) / direct(x-step, 0.0)) / (2*step)
    assert abs(rate / local_rate(x) - 1) < 1e-4


# --- Second road: harmonics of the displacement jump across the wall ---
def decay_modes(c11, c12, c66):
    """Solutions v*exp(i*k*y + k*r*x) of in-plane elastic equilibrium."""
    mix = (c12 + c66) * np.array([[0.0, 1.0], [1.0, 0.0]])
    inv = np.diag([1 / c11, 1 / c66])
    comp = np.zeros((4, 4), complex)
    comp[:2, 2:] = np.eye(2)
    comp[2:, :2] = inv @ np.diag([c66, c11])
    comp[2:, 2:] = -1j * inv @ mix
    r, vec = np.linalg.eig(comp)
    order = np.argsort(r.real)
    return r[order], vec[:2, order]


def matched_wall(c11, c12, c66, x, y, kmax=60):
    """Shear stress at x > 0 from matching two half-spaces at x = 0."""
    r, v = decay_modes(c11, c12, c66)
    normal = c11 * r * v[0] + 1j * c12 * v[1]
    shear = c66 * (1j * v[0] + r * v[1])
    rows = np.array([v[0], v[1], normal, shear])
    rows[:, 2:] *= -1
    amp = np.linalg.solve(rows, np.array([b / (1j * D), 0, 0, 0]))
    total = 0.0
    for k in 2 * np.pi / D * np.arange(1, kmax + 1):
        part = np.sum(amp[:2] * shear[:2] * np.exp(k * r[:2] * x))
        total += 2 * np.real(part * np.exp(1j * k * y))
    return total


# A tiny anisotropy keeps the double root of the isotropic solid separable.
i11 = 2 * G * (1 - nu) / (1 - 2 * nu)
i12 = 2 * G * nu / (1 - 2 * nu)
for x, y in ((0.5*D, 0.0), (D, 0.0), (D, 0.4*D), (2*D, 0.1*D)):
    m = matched_wall(i11, i12, G * (1 + 1e-6), x, y)
    assert abs(m / direct(x, y) - 1) < 1e-3

# --- Neglected effect 1: the wall ends (infinite body around it) ---
x0 = 2 * D
N_wall = 21
L_half = N_wall * D / 2


def end_stress(x):
    return 2 * A * x * L_half / (D * (x**2 + L_half**2))


finite = bare_sum(x0, 0.0, N_wall // 2)
assert abs((finite - closed(x0, 0.0)) / end_stress(x0) - 1) < 0.01
x_cross = brentq(lambda t: peak(t) - end_stress(t), 0.2 * D, 2 * D)

# --- Neglected effect 2: independent random shifts along the wall ---
shift = 0.1 * D
rms_formula = A * shift * np.sqrt(3 * np.pi / (4 * D * x0**3))
rng = np.random.default_rng(7)
pos = np.arange(-100, 101) * D
moved = pos + shift * rng.standard_normal((6000, pos.size))
change = single(x0, moved).sum(axis=1) - single(x0, pos).sum()
rms_sampled = np.sqrt(np.mean(change**2))
# Sampling error is about 1 percent; the formula is 2 to 3 percent too large
# because it replaces the sum over dislocations by an integral.
assert abs(rms_sampled / rms_formula - 1) < 0.06

# --- Neglected effect 3: cubic anisotropy, x along [110], z along [001] ---
C11, C12, C44 = 170.0, 120.0, 75.0
I3 = np.eye(3)
cub = (C12 * np.einsum("ij,kl->ijkl", I3, I3)
       + C44 * (np.einsum("ik,jl->ijkl", I3, I3)
                + np.einsum("il,jk->ijkl", I3, I3)))
for i in range(3):
    cub[i, i, i, i] += C11 - C12 - 2 * C44
h = np.sqrt(0.5)
rot = np.array([[h, h, 0], [-h, h, 0], [0, 0, 1]])
cr = np.einsum("ia,jb,kc,ld,abcd->ijkl", rot, rot, rot, rot, cub,
               optimize=True)
w11, w12, w66 = cr[0, 0, 0, 0], cr[0, 0, 1, 1], cr[0, 1, 0, 1]
assert abs(w11 - (C11 + C12 + 2 * C44) / 2) < 1e-9
assert abs(w12 - (C11 + C12 - 2 * C44) / 2) < 1e-9
assert abs(w66 - (C11 - C12) / 2) < 1e-9
beta = (w11**2 - w12**2 - 2 * w12 * w66) / (w11 * w66)
slow = np.sqrt(beta / 2 - np.sqrt(beta**2 / 4 - 1))
roots, _ = decay_modes(w11, w12, w66)
assert abs(np.min(np.abs(roots.real)) - slow) < 1e-8
aniso = matched_wall(w11, w12, w66, x0, 0.0)
far = [matched_wall(w11, w12, w66, t * D, 0.0) for t in (4, 5)]
assert abs(np.log(far[0] / far[1]) / (2 * np.pi * slow) - 1) < 1e-3
# Isotropic average of the cubic constants (mean of the two usual bounds).
g_up = (C11 - C12 + 3 * C44) / 5
g_low = 5 * (C11 - C12) * C44 / (4 * C44 + 3 * (C11 - C12))
g_avg = (g_up + g_low) / 2
bulk = (C11 + 2 * C12) / 3
nu_avg = (3 * bulk - 2 * g_avg) / (2 * (3 * bulk + g_avg))

# --- Worked example ---
theta = np.degrees(2 * np.arcsin(b / (2 * D)))
x_one = brentq(lambda t: peak(t) - 1e-3, D, 4 * D)
print(f"shear modulus G = {G:.1f} GPa (rough)")
print(f"Poisson ratio nu = {nu:.2f} (rough)")
print(f"Burgers vector b = {b:.2f} nm (rough)")
print(f"spacing D = {D:.1f} nm")
print(f"misorientation = {theta:.2f} degrees")
print(f"A = G b/(2 pi (1-nu)) = {A:.3f} GPa nm")
print(f"decay length D/(2 pi) = {D / (2 * np.pi):.3f} nm")
print("At y = 0, stresses in MPa:")
print("x (nm) | explicit sum | closed form | leading term | single")
for xr in (0.2, 0.5, 1.0, 1.5, 2.0):
    x = xr * D
    row = [direct(x, 0.0), closed(x, 0.0), leading(x, 0.0), single(x, 0.0)]
    print(f"{x:5.1f} | " + " | ".join(f"{1e3 * v:.5g}" for v in row))
print(f"wall/single ratio at x = 2D: {peak(x0) / single(x0, 0.0):.3e}")
print(f"stress/G at x = 1 nm, y = 0: {peak(1.0) / G:.4f}")
print(f"local decay length at x = D: {1 / local_rate(D):.3f} nm")
print(f"local decay length at x = 2D: {1 / local_rate(x0):.3f} nm")
print(f"stress at x = D, y = D/4: {1e3 * direct(D, D / 4):.4f} MPa")
print(f"second harmonic there: {1e3 * second:.4f} MPa")
print(f"peak stress is 1 MPa at x = {x_one:.2f} nm")
print(f"Neglected effects, at x = {x0:.1f} nm, y = 0:")
print(f"ideal wall stress: {1e3 * peak(x0):.4f} MPa")
print(f"finite wall: {N_wall} dislocations, height {2 * L_half:.0f} nm")
print(f"finite wall, explicit sum: {1e3 * finite:.1f} MPa")
print(f"end contribution, formula: {1e3 * end_stress(x0):.1f} MPa")
print(f"end term equals ideal peak at x = {x_cross:.2f} nm")
print(f"random shifts, rms size: {shift:.2f} nm")
print(f"rms stress from shifts, formula: {1e3 * rms_formula:.1f} MPa")
print(f"rms stress from shifts, sampled: {1e3 * rms_sampled:.1f} MPa")
print(f"cubic C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa (rough)")
print(f"their isotropic average: G {g_avg:.1f} GPa, nu {nu_avg:.3f}")
print(f"wall-axis c11, c12, c66: {w11:.0f}, {w12:.0f}, {w66:.0f} GPa")
print(f"beta = {beta:.3f} (isotropic value 2)")
print(f"decay roots: {slow:.4f} and {1 / slow:.4f}")
print(f"anisotropic decay length: {D / (2 * np.pi * slow):.3f} nm")
print(f"anisotropic ideal wall stress: {1e3 * aniso:.2f} MPa")
print("all good")
```

Output:

```
shear modulus G = 48.0 GPa (rough)
Poisson ratio nu = 0.34 (rough)
Burgers vector b = 0.26 nm (rough)
spacing D = 5.0 nm
misorientation = 2.98 degrees
A = G b/(2 pi (1-nu)) = 3.009 GPa nm
decay length D/(2 pi) = 0.796 nm
At y = 0, stresses in MPa:
x (nm) | explicit sum | closed form | leading term | single
  1.0 | 2642.9 | 2642.9 | 1352.6 | 3009.5
  2.5 | 560.85 | 560.85 | 513.42 | 1203.8
  5.0 | 44.54 | 44.54 | 44.374 | 601.9
  7.5 | 2.8768 | 2.8768 | 2.8764 | 401.26
 10.0 | 0.16573 | 0.16573 | 0.16573 | 300.95
wall/single ratio at x = 2D: 5.507e-04
stress/G at x = 1 nm, y = 0: 0.0551
local decay length at x = D: 0.942 nm
local decay length at x = 2D: 0.865 nm
stress at x = D, y = D/4: -0.1657 MPa
second harmonic there: -0.1657 MPa
peak stress is 1 MPa at x = 8.43 nm
Neglected effects, at x = 10.0 nm, y = 0:
ideal wall stress: 0.1657 MPa
finite wall: 21 dislocations, height 105 nm
finite wall, explicit sum: 221.3 MPa
end contribution, formula: 221.3 MPa
end term equals ideal peak at x = 4.26 nm
random shifts, rms size: 0.50 nm
rms stress from shifts, formula: 32.7 MPa
rms stress from shifts, sampled: 31.7 MPa
cubic C11, C12, C44: 170, 120, 75 GPa (rough)
their isotropic average: G 48.3 GPa, nu 0.342
wall-axis c11, c12, c66: 220, 70, 25 GPa
beta = 7.273 (isotropic value 2)
decay roots: 0.3744 and 2.6707
anisotropic decay length: 2.125 nm
anisotropic ideal wall stress: 13.42 MPa
all good
```
